\section*{Parabolic potential and thickness-squared law in a fully depleted double-gate film}

\section{Definitions and conventions}

A semiconductor film of thickness $t=2a$ lies between two gates and fills $-a\le x\le a$. It has relative permittivity $\kappa$ and a uniform density $N$ of ionised donors. The electrostatic potential is $\phi(x)$, and both film surfaces are at $\phi(\pm a)=\phi_s$. The quantity wanted is the centre-to-surface voltage
\begin{equation}
\Delta=\phi(0)-\phi_s .
\end{equation}

The algebra is in atomic units, with $\hbar=m_e=e=4\pi\varepsilon_0=1$. A donor carries charge $+1$. An electron has potential energy $-\phi$, so electrons prefer the places where $\phi$ is high. Numerical voltages are given as the energies, in eV, that they impart to one elementary charge.

Fully depleted means that the densities of mobile electrons and holes are negligible beside $N$ everywhere in the film, including its centre. The film is taken as wide and long compared with $t$, so that $\phi$ depends on $x$ alone, and the donor charge is treated as continuous. For acceptors, replace $N$ by $-N$; the centre then lies below the surfaces in potential.

\section{The parabola}

With donor charge alone, Poisson's equation is
\begin{equation}
\frac{d^2\phi}{dx^2}=-\frac{4\pi N}{\kappa}.
\label{poisson}
\end{equation}
Integrating once gives $\phi'=-4\pi Nx/\kappa+C_1$, and integrating again gives
\begin{equation}
\phi=-\frac{2\pi N}{\kappa}x^2+C_1x+C_2 .
\end{equation}
Subtracting the boundary conditions at $x=a$ and $x=-a$ leaves $2C_1a=0$, so $C_1=0$. The condition at either surface then gives $C_2=\phi_s+2\pi Na^2/\kappa$. Hence
\begin{equation}
\phi(x)=\phi_s+\frac{2\pi N}{\kappa}\left(a^2-x^2\right).
\label{parabola}
\end{equation}
At $x=0$, with $a=t/2$, the depleted value of $\Delta$ is
\begin{equation}
\Delta_0=\frac{2\pi N}{\kappa}\,\frac{t^2}{4}=\frac{\pi Nt^2}{2\kappa}.
\label{delta}
\end{equation}
To return to SI units, replace $4\pi$ by $1/\varepsilon_0$ and restore the charge $q$. Since $\pi/2=4\pi/8$, the voltage is $qNt^2/(8\varepsilon_0\kappa)$.

At fixed $N$ and $\kappa$, doubling the thickness multiplies $\Delta_0$ by four. The field strength is $|\phi'|=4\pi N|x|/\kappa$, which at a surface is
\begin{equation}
F_s=\frac{2\pi Nt}{\kappa}.
\label{field}
\end{equation}
Each gate receives the flux from half the film, a charge $Nt/2$ per unit area, so $F_s$ grows as $t$. The field falls linearly to zero at the centre, so its mean over the half-film is $F_s/2$. Multiplying by the distance $t/2$ gives $\Delta_0=F_st/4$, which supplies the second factor of $t$.

\section{What the gates change}

Equation~\eqref{delta} does not contain $\phi_s$. While the film stays depleted, a common change of gate voltage moves the whole parabola without changing its height.

To find $\phi_s$, let each gate insulator have thickness $t_i$ and permittivity $\kappa_i$, with no charge in it or at its interface. Let $\phi_G$ be the gate potential, corrected for the work-function difference. Continuity of flux gives an insulator field $\kappa F_s/\kappa_i=2\pi Nt/\kappa_i$. It points from the positive film to the gate, so the film surface is at the higher potential:
\begin{equation}
\phi_s=\phi_G+\frac{2\pi Nt\,t_i}{\kappa_i}.
\end{equation}
Equal interface charges on the two sides alter this relation, but not $\Delta_0$.

If the surfaces differ, let $\delta=\phi(a)-\phi(-a)$ and let $\bar\phi$ be their mean. A linear term satisfies \eqref{poisson} without adding charge, so
\begin{equation}
\phi(x)=\bar\phi+\frac{\delta x}{t}+\Delta_0\left(1-\frac{4x^2}{t^2}\right).
\end{equation}
The centre still lies $\Delta_0$ above the mean of the surfaces. The maximum, however, moves. Setting the derivative to zero gives
\begin{equation}
\frac{\delta}{t}-\frac{8\Delta_0x_m}{t^2}=0,
\qquad x_m=\frac{\delta t}{8\Delta_0},
\end{equation}
and substitution gives
\begin{equation}
\phi(x_m)-\bar\phi=\Delta_0+\frac{\delta^2}{8\Delta_0}-\frac{\delta^2}{16\Delta_0}
=\Delta_0+\frac{\delta^2}{16\Delta_0}.
\end{equation}
The maximum is inside the film if $|\delta|<4\Delta_0$. Depletion should be judged there, since that is where electrons gather first.

\section{Error from the remaining electrons}

Now keep the electron density $n$, still neglecting holes:
\begin{equation}
\phi''=-\frac{4\pi}{\kappa}(N-n).
\label{full}
\end{equation}
With no current across the film, the electrons share one chemical potential $\mu$, and $n$ is an increasing function of the local $\phi$. Let $\phi_N$ be the potential at which $n=N$, and define the depth of the surface below neutrality by
\begin{equation}
V_0=\phi_N-\phi_s>0 .
\end{equation}

The potential cannot exceed $\phi_N$. If it did, its interior maximum would have $n>N$ and hence $\phi''>0$, which is impossible at a maximum. So $n\le N$ and $\phi''\le0$. The solution is also unique: the difference $w$ of two solutions vanishes at the surfaces and obeys $w''=(4\pi/\kappa)(n_1-n_2)$, so
\begin{equation}
-\int_{-a}^{a}(w')^2dx=\frac{4\pi}{\kappa}\int_{-a}^{a}w(n_1-n_2)\,dx\ge0,
\end{equation}
which forces $w=0$. The mirror image of a solution is a solution, so $\phi$ is even. Being even and concave, it is largest at the centre, and $n$ is nowhere greater than its centre value $n_c$.

Since $\phi'(0)=0$, two integrations of \eqref{full} give
\begin{align}
\Delta&=-\int_0^a\phi'(x)\,dx
=\frac{4\pi}{\kappa}\int_0^a dx\int_0^x[N-n(y)]\,dy\nonumber\\
&=\frac{4\pi}{\kappa}\int_0^a(a-y)[N-n(y)]\,dy .
\end{align}
The last step exchanges the order of integration: for given $y$, $x$ runs from $y$ to $a$. Using $0\le n\le n_c$ and $\int_0^a(a-y)dy=a^2/2$,
\begin{equation}
\left(1-\frac{n_c}{N}\right)\Delta_0\le\Delta\le\Delta_0 .
\label{bound}
\end{equation}
Thus the error of the parabola's height, relative to $\Delta_0$, is at most $n_c/N$.

\section{The greatest thickness for the law}

For a parabolic band of mass $m$, $n=N_C\mathcal F(\eta)$, where $\eta$ is $\mu$ minus the local band edge, divided by $kT$, and
\begin{equation}
N_C=2\left(\frac{mkT}{2\pi}\right)^{3/2},\qquad
\mathcal F(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt{E}\,dE}{1+e^{E-\eta}} .
\end{equation}
Because $1/(1+e^{E-\eta})<e^{\eta-E}$, $\mathcal F(\eta)<e^\eta$. Let $\eta_N$ be the value at neutrality. At the centre $\eta=\eta_N-(V_0-\Delta)/kT$, so
\begin{equation}
\frac{n_c}{N}<C\,e^{-(V_0-\Delta)/kT}\le C\,e^{-(V_0-\Delta_0)/kT},
\qquad C=\frac{N_Ce^{\eta_N}}{N}.
\end{equation}
To keep $n_c/N$ below a chosen $\epsilon$ it is sufficient that $V_0-\Delta_0\ge kT\ln(C/\epsilon)$. With \eqref{delta} this becomes
\begin{equation}
t^2\le\frac{2\kappa}{\pi N}\left[V_0-kT\ln\frac{C}{\epsilon}\right].
\label{rule}
\end{equation}
This rule applies to a symmetric film with negligible holes and fully ionised donors, and requires a positive bracket.

The opposite limit is a thick film at fixed $V_0$. Its centre approaches neutrality. A small deviation $u=\phi-\phi_N$ there obeys $u''=u/\lambda^2$, with $\lambda^{-2}=(4\pi/\kappa)\,dn/d\phi$ taken at neutrality. The even solution is proportional to $\cosh(x/\lambda)$, so the deviation at the centre dies away exponentially as the film thickens. Then $\Delta\to V_0$, independent of $t$, and the square law has ended.

\section{Worked case: an InP fin}

Take an n-type InP fin at 300 K with $t=20$ nm, $N=2\times10^{18}$ cm$^{-3}$ and $V_0=0.40$ eV. The gate length and fin height are both 100 nm. Rough material values are $\kappa=12.5$, a gap of 1.34 eV, and electron and hole masses of 0.08 and 0.6 free masses.

One hartree times one bohr is 1.44 eV nm, and $N=2\times10^{-3}$ nm$^{-3}$. Equation~\eqref{delta} gives
\begin{equation}
\Delta_0=\frac{\pi(1.44)(2\times10^{-3})(20)^2}{2(12.5)}\ \mathrm{eV}
=0.145\ \mathrm{eV},
\end{equation}
or 0.00532 hartree. Halfway from centre to surface, at $x=5$ nm, the parabola stands $3\Delta_0/4=0.109$ eV above the surface. The surface field is $4\Delta_0/t$ divided by the charge, or 0.29 MV/cm.

The table compares $\Delta_0$ with $\Delta$ from a numerical solution of \eqref{full}, at the same $N$ and $V_0$ throughout. The solution used Fermi--Dirac statistics, finite differences on 800 intervals and Newton iteration.

\begin{center}
\begin{tabular}{rrrr}
$t$ (nm) & $\Delta_0$ (eV) & $\Delta$ (eV) & $n_c/N$\\
10 & 0.036 & 0.036 & $2.5\times10^{-6}$\\
20 & 0.145 & 0.145 & $1.7\times10^{-4}$\\
30 & 0.326 & 0.312 & 0.096\\
40 & 0.579 & 0.378 & 0.64\\
60 & 1.303 & 0.398 & 0.96
\end{tabular}
\end{center}

From 10 to 20 nm the solved voltage grows by a factor of 4.00. At 30 nm it is 4.3\% below $\Delta_0$, inside the 9.6\% allowed by \eqref{bound}. The parabola would reach neutrality at 33 nm; beyond that its height is no longer a possible voltage for this $V_0$. At 60 nm the solved voltage is within about 2 meV of saturation.

At 20 nm, $V_0-\Delta$ is 9.9 $kT$. The factor $e^{-9.9}$ is about $5\times10^{-5}$, while the solved $n_c/N$ is about three times larger. The difference is the factor $C\simeq3.3$: at this doping the neutral film is degenerate, so scaling its density down by a Boltzmann factor alone would underestimate $n_c$. With $\epsilon=0.01$, \eqref{rule} gives a greatest thickness of about 26 nm for this doping and $V_0$. These figures are for a parabolic band. A nonparabolicity of 0.6 to 0.8 eV$^{-1}$, of the size expected in InP, lowers $C$ to about 2.8 or 2.9 and $n_c/N$ at 20 nm by 12 to 15\%, raises $\Delta$ at 30 and 40 nm by 1 to 2 meV, and moves the greatest thickness by only 0.2 nm.

\section{Effects outside the model}

\subsection{Random donors and thickness}

Average the potential over a gate area $A$. One donor at $x'$ then acts as a sheet of charge $1/A$. With both surfaces at zero, its potential is linear on each side of the sheet, and the slope drops by $4\pi/(\kappa A)$ across it. For $x'>0$, let the slopes be $s_1$ on the left and $-s_2$ on the right. Then
\begin{equation}
s_1+s_2=\frac{4\pi}{\kappa A},\qquad s_1(a+x')=s_2(a-x').
\end{equation}
These give $s_1=(4\pi/\kappa A)(a-x')/(2a)$. The centre potential is $s_1a$; including the mirror case, it is $(4\pi/\kappa A)(a-|x'|)/2$.

For independently placed donors with Poisson counts, the mean and variance are $NA$ times the integrals of this contribution and of its square. The two integrals needed are
\begin{equation}
\int_{-a}^{a}\frac{a-|x|}{2}dx=\frac{a^2}{2},\qquad
\int_{-a}^{a}\frac{(a-|x|)^2}{4}dx=\frac{a^3}{6}.
\end{equation}
The common factor cancels from the relative standard deviation:
\begin{equation}
\frac{\sigma_\Delta}{\Delta_0}=\frac{\sqrt{NAa^3/6}}{NAa^2/2}
=\sqrt{\frac{2}{3NAa}}=\sqrt{\frac{4}{3NAt}} .
\end{equation}
Here $A=(100\ \mathrm{nm})^2$ and $NAt=400$, so the spread is 5.8\%, or 8 meV. It describes the area average and neglects the spreading of each donor's field beyond the edges of the area, which lowers the figure by about a tenth. At a single point of the centre plane the spread is several times larger, about 40 meV for point donors between surfaces at fixed potential, and about 48 meV behind 3 nm of insulator with $\kappa_i=9$. Electrons gather first where the local potential is highest, so \eqref{rule} should be applied with a margin.

Thickness enters squared. One extra nanometre multiplies $\Delta_0$ by $(21/20)^2$ and adds 15 meV.

\subsection{Ends of the film}

Let $w$ be the difference between the true potential and the parabola in a depleted region of length $L$, $|z|\le L/2$. It obeys Laplace's equation. Suppose that $w=0$ on the gated surfaces and $|w|\le S$ on the two end faces. By the maximum principle $|w|$ is no greater than the solution $W$ that equals $S$ on both ends. Expanding the constant $S$ in cosines that vanish at $x=\pm a$ gives, at the centre,
\begin{equation}
W(0,0)=\frac{4S}{\pi}\sum_{j=0}^{\infty}
\frac{(-1)^j}{(2j+1)\cosh[(2j+1)\pi L/2t]}
\le\frac{4S/\pi}{\cosh(\pi L/2t)} .
\end{equation}
The inequality holds because the terms alternate and decrease in size. Adding the bounds for the length and the height, with $S=1$ eV on all four end faces, limits the shift to 2 meV.

This bound assumes surfaces held at fixed potential and a film depleted over the full 100 nm in both directions; electrons entering from the source and drain shorten the depleted region and weaken the bound. Behind a thin insulator the disturbance instead satisfies $-\kappa w'(a)=\kappa_iw(a)/t_i$. A mode $\cos kx$ then has $k\tan ka=\kappa_i/(\kappa t_i)$, so its lowest $k$ is below $\pi/t$. It reaches farther into the film. With $t_i=3$ nm and $\kappa_i=9$, for example, the lowest mode raises the 2 meV found above to about 17 meV. A short or thickly insulated device needs a two- or three-dimensional solution.

\subsection{Carriers, donor occupation and high field}

Confinement was sized by solving the one-electron Schr\"odinger equation by finite differences in the 20 nm potential, with hard walls at the surfaces. The lowest level is 27 meV above the band edge at the centre. Filling the resulting subbands at the same $\mu$ lowers the ratio of electrons to donors per unit area from $6.3\times10^{-5}$ to $5.1\times10^{-5}$. Both are negligible for $\Delta$ at 20 nm. In thicker films the shift reaches the last digit of the table: self-consistent subbands lower $n_c/N$ at 30 nm from 0.096 to 0.080 and raise $\Delta$ at 30 and 40 nm by about 1 meV.

A hydrogen-like donor has binding energy $m/(2\kappa^2)$, here 7 meV. With spin degeneracy two, this leaves 0.16\% of donors un-ionised at the centre. This is about nine times $n_c/N$. Taken literally, the same formula would give 8\% at 26 nm and half the donors at 30 nm, and would make the error in $\Delta$ at 26 nm about 3\% rather than under 1\%. It should not be taken literally here: the orbital radius $\kappa/m$, about 8 nm, is comparable with the donor spacing $N^{-1/3}$, so their ratio, about 1, is far above the Mott value of roughly 0.26 and the donor levels merge with the band. The bound \eqref{bound}, the rule \eqref{rule} and the table assume full ionisation on that ground. At lower doping, or for deeper donors, the un-ionised fraction must be added to $n_c/N$. The hole density at the surface, from Boltzmann statistics, is about $2\times10^2$ cm$^{-3}$. It grows as $e^{V_0/kT}$, so a sufficiently deep gate bias would end the independence from gate voltage.

The surface field is below a rough InP breakdown field of 0.5 MV/cm. The band bending of 0.145 eV is also far below the gap, so the valence edge at the surface does not reach the conduction edge at the centre, and the bending alone opens no path for interband tunnelling across the film. Drain fields are not included.

\subsection{Comparison with real fins}

The doping is high but attainable in InP, and a width of 20 nm is within the range of fabricated III--V fins. A gate length of 100 nm is long for a scaled transistor; it was chosen to keep the ends remote. Real fins have neither smooth doping nor perfect thickness: random donors move the area average of the 145 meV result by about 8 meV (one standard deviation) and its local value by several times more, and an error in thickness moves it by about 15 meV per nanometre. Interface traps can also make the chosen $V_0$ hard to reach. The square law is therefore a sound first estimate for a long, symmetric fin that satisfies \eqref{rule} with a margin for local donor fluctuations, while variations of the size just given, ten millivolts or more, depend on the individual device.

Numerical values quoted here were computed with a short program.
